# Interpolating the electron-phonon coupling matrix instead of the mode linewidths

## What symmetry and dimensions fix

Let the atoms of a metal move in a pattern of wavevector \(q\). Atom \(\kappa\) in the cell at \(R_l\) is displaced along direction \(\alpha\) by

\[
u_{l\kappa\alpha}=s_{\kappa\alpha}\,e^{iq\cdot R_l}.
\]

To leading order the electrons feel a perturbation linear in \(s\), and a golden-rule rate is quadratic in the perturbation. Lattice translations forbid products of patterns with different \(q\). The damping is therefore governed by a Hermitian form \(s^\dagger\Gamma(q)s\), whose matrix has the same indices \(a=(\kappa\alpha)\) as the force-constant matrix \(C(q)\).

Dimensions supply the rest. A squared force, divided by two energies from two Fermi-surface delta functions, makes \(\Gamma\) an inverse length squared. The combination \(\hbar^2\Gamma/M\) is then an energy, so a linewidth can be a pure number times \(\hbar^2\Gamma/M\), without the phonon frequency. The number turns out to be \(2\pi\). Atomic units, \(\hbar=1\), are used in the algebra.

This form separates two things: \(\Gamma(q)\), which knows nothing of masses or polarizations, and the eigenvectors with which it is contracted. The first can be smooth in \(q\) where the second are not.

## The factor \(2\pi\)

Let \(e_\nu\) be a normalized eigenvector of \(D=M^{-1/2}CM^{-1/2}\) with eigenvalue \(\omega_\nu^2\). One phonon quantum has the displacement amplitude \(e_{a\nu}/\sqrt{2\omega_\nu M_a}\), so the coupling between electron states \(n\) at \(k\) and \(m\) at \(k+q\) is

\[
g_{mn,\nu}=\sum_a \frac{e_{a\nu}}{\sqrt{2\omega_\nu M_a}}\langle m|d_a(k,q)|n\rangle ,
\]

where \(d_a\) is the derivative of the electron Hamiltonian with respect to \(s_a\). Absorption minus emission carries \(f_n(1-f_m)-f_m(1-f_n)=f_n-f_m\). With a factor 2 for spin, the phonon number decays at the rate

\[
\gamma_\nu=\frac{4\pi}{N_k}\sum_{k,mn}|g_{mn,\nu}|^2(f_n-f_m)\,\delta(\varepsilon_m-\varepsilon_n-\omega_\nu).
\]

The amplitude decays at half this rate, so \(\gamma_\nu\) is the full width of the phonon line at half maximum.

For small \(\omega\) and low temperature, \(f(\varepsilon)-f(\varepsilon+\omega)\approx\omega\,\delta(\varepsilon-E_F)\), and \(\omega\) may be dropped in the remaining delta function. The prefactor \(\omega\) cancels the \(1/\omega\) in \(|g|^2\), and \(4\pi/2=2\pi\):

\[
\boxed{\gamma_\nu=2\pi\,e_\nu^\dagger M^{-1/2}\,\Gamma\,M^{-1/2}e_\nu}
\]

\[
\Gamma_{ab}(q)=\frac1{N_k}\sum_k\mathrm{Tr}\big[d_a^\dagger A(k+q)\,d_b\,A(k)\big],\qquad A(k)=\delta_\sigma(H(k)-E_F).
\]

Here \(\delta_\sigma\) is a Gaussian of standard deviation \(\sigma\). Writing the trace in band states restores the sum over \(m,n\) with two delta functions. For optical modes the low-frequency step fails very near \(q=0\): within one band, energy conservation needs roughly \(v_Fq\ge\omega\), a restriction that the double delta has lost. Acoustic modes, with \(\omega\propto q\), satisfy it at small \(q\) as long as sound is slower than the electrons.

## A chain by hand

Take a chain with lattice constant 1, one orbital per atom, and nearest-neighbour hopping with slope \(t'=dt/dr\). Stretching the bond between \(L\) and \(L+1\) changes its hopping by \(t'(u_{L+1}-u_L)=t'e^{iqL}(e^{iq}-1)\). Between Bloch states \(k\) and \(k+q\), the hops to the left and to the right contribute \(e^{ik}\) and \(e^{-i(k+q)}\). Hence

\[
d=t'(e^{iq}-1)\big(e^{ik}+e^{-i(k+q)}\big)=2it'\,[\sin(k+q)-\sin k].
\]

Suppose the smearing is so broad that \(A(k)=a_0+2a_1\cos k\) suffices. With \(k'=k+q\),

\[
\Gamma(q)=4t'^2\big\langle(\sin k'-\sin k)^2(a_0+2a_1\cos k')(a_0+2a_1\cos k)\big\rangle_k .
\]

The average has three parts.

- The \(a_0^2\) part is \(\langle\sin^2k'+\sin^2k-2\sin k\sin k'\rangle=1-\cos q\).
- The \(a_0a_1\) part contains an odd number of odd harmonics and vanishes.
- In the \(a_1^2\) part, \(\cos k\sin^2k=(\cos k-\cos3k)/4\) gives \(\langle\cos k'\cos k\sin^2k\rangle=\tfrac18\cos q\), and the term with \(\sin^2k'\) gives the same. The cross term is \(-2\langle\tfrac14\sin2k\sin2k'\rangle=-\tfrac14\cos2q\). Multiplying the sum by 4 gives \(\cos q-\cos2q\).

Therefore

\[
\Gamma(q)=4t'^2\big[a_0^2(1-\cos q)+a_1^2(\cos q-\cos2q)\big].
\]

It vanishes at \(q=0\), because a rigid shift stretches no bond. It contains separations up to 2, so a few samples should determine it. Take \(q=0,\pi/2,\pi,3\pi/2\) and put \(c=4t'^2\). The samples are

\[
0,\quad c(a_0^2+a_1^2),\quad 2c(a_0^2-a_1^2),\quad c(a_0^2+a_1^2).
\]

The inverse transform \(\Gamma(R)=\tfrac14\sum_qe^{-iqR}\Gamma(q)\) yields

\[
\Gamma(0)=ca_0^2,\qquad \Gamma(\pm1)=-\tfrac c2(a_0^2-a_1^2),\qquad \Gamma(2)=-ca_1^2 .
\]

On four points \(R=2\) and \(R=-2\) cannot be told apart. Giving each half of the last coefficient produces \(-ca_1^2\cos2q\), and the original function returns at every \(q\). Leaving all of it at \(R=2\) would give \(-ca_1^2e^{2iq}\), which is complex between the sampled points and cannot be a linewidth.

This chain has one mode with \(e=1\), so \(\gamma=2\pi\Gamma/M\) could itself be interpolated. The difficulty needs at least two modes.

## Two modes that cross

Consider a two-dimensional crystal and a point \(q_0\) on a mirror line where an \(x\)-polarized and a \(y\)-polarized branch meet. Let \(p=q-q_0\), with \(p_x\) along the line. In the basis of these two modes, the mirror forbids their mixing on the line and permits it to first order in \(p_y\). Apart from a multiple of the identity, which does not affect eigenvectors,

\[
D\to\begin{pmatrix}\alpha p_x&\beta p_y\\ \beta p_y&-\alpha p_x\end{pmatrix}
=r\begin{pmatrix}\cos\theta&\sin\theta\\ \sin\theta&-\cos\theta\end{pmatrix},
\]

with \(\alpha,\beta\neq0\) and the mode phases chosen so that \(\beta\) is real. The eigenvalues are \(\pm r\), a cone. The upper eigenvector is \((\cos\frac\theta2,\sin\frac\theta2)\), the lower \((-\sin\frac\theta2,\cos\frac\theta2)\). They depend on the direction of \(p\), however small its length.

The same mirror makes the projected coupling matrix diagonal at \(q_0\), with linewidths \(\gamma_x\) and \(\gamma_y\). For the lower branch

\[
\gamma_-=\gamma_x\sin^2\tfrac\theta2+\gamma_y\cos^2\tfrac\theta2
=\frac{\gamma_x+\gamma_y}2-\frac{\gamma_x-\gamma_y}2\cos\theta ,
\]

and \(\gamma_+\) has the opposite sign before the cosine. If \(\gamma_x\ne\gamma_y\), neither has a limit at \(q_0\).

Relabelling does not help. At \(\theta=\pi/2\) both branches have the mean value; at \(\theta=0\) neither has it. No choice of one branch per direction gives a common limit. On a single line through \(q_0\) one can follow the polarization and obtain smooth curves, but this repair does not extend to the plane.

A Fourier interpolant from a finite mesh is continuous. Near \(q_0\) it has practically one value, while the true linewidth takes values close to both \(\gamma_x\) and \(\gamma_y\). Its largest error is thus at least \(|\gamma_x-\gamma_y|/2\) for every mesh, and uniform convergence is impossible. The error averaged over the zone can still fall, since the affected region shrinks.

The sum \(\gamma_++\gamma_-=\gamma_x+\gamma_y\) has no directional dependence. It is \(2\pi\) times the trace of \(M^{-1/2}\Gamma M^{-1/2}\) over the pair's subspace, which stays smooth while the pair is separated from other branches.

## The general method

**Real-space meaning.** In a crystal of \(N\) cells let \(\partial_{la}H\) be the change of \(H\) when one atom moves, and \(V_a=\sum_le^{iq\cdot R_l}\partial_{la}H\). Then

\[
\mathrm{Tr}[V_a^\dagger AV_bA]=\sum_{ll'}e^{iq\cdot(R_{l'}-R_l)}\,\mathrm{Tr}[\partial_{la}H\,A\,\partial_{l'b}H\,A].
\]

By translation symmetry the right side is \(N\) times a sum over \(R=R_{l'}-R_l\). In Bloch states \(V_a\) takes \(k\) to \(k+q\) with block \(d_a\), so with \(N_k=N\) the left side is \(N\Gamma_{ab}(q)\). Hence

\[
\Gamma_{ab}(q)=\sum_Re^{iq\cdot R}\,\Gamma_{ab}(R),\qquad
\Gamma_{ab}(R)=\mathrm{Tr}[\partial_{0a}H\,A\,\partial_{Rb}H\,A].
\]

This is the counterpart of a force constant: two atoms are moved, and the electrons at the Fermi level connect them.

**Range.** For analytic \(H(k)\), the Gaussian function \(A(k)\) is analytic even where bands cross, since it is a function of the whole matrix. If \(d\) is also analytic, so is \(\Gamma(q)\), and \(\Gamma(R)\) decays faster than any power. To estimate the range, note that an energy shift \(E\) moves the Fermi surface by \(E/v\) and multiplies its contribution to \(A(R)\) by a phase \(e^{iRE/v}\). The Gaussian average of this phase is \(e^{-\sigma^2R^2/2v^2}\). Apart from a slower, power-like decay, and as long as \(v\) is nearly constant over a few \(\sigma\), two factors of \(A\) give \(\Gamma(R)\sim e^{-\sigma^2R^2/v^2}\), hence a cutoff at distances of order \(v/\sigma\). A smaller smearing needs a denser \(q\) mesh as well as a denser \(k\) mesh.

**Conditions.** The band sum must include all states within several \(\sigma\) of \(E_F\), and the vertices must be screened and short-ranged. For \(\sigma\to0\) smoothness is lost. At small \(q\), for instance, the two delta functions become \(\delta(\varepsilon-E_F)\,\delta(v\cdot q)\), which grows as \(1/q\).

**Procedure.**

1. On a coarse mesh compute \(\Gamma(q)\), with a converged \(k\) sum, and \(C(q)\).
2. Transform both to \(R\). Assign each element to the periodic image with the smallest atom-pair distance \(|R+\tau_{\kappa'}-\tau_\kappa|\), where \(\tau_\kappa\) is the atom's position in its cell, and share it equally when several images tie.
3. Sum back at any desired \(q\), diagonalize \(D\), and project \(\Gamma\) on its eigenvectors.

Both matrices must use the same phases. If the pattern is written with \(e^{iq\cdot(R_l+\tau_\kappa)}\), then \(s\) acquires a factor \(e^{-iq\cdot\tau_\kappa}\), and both matrices must be transformed accordingly.

**Total coupling.** With \(N_F\) the density of states for one spin, the mode coupling strength is \(\lambda_\nu=\gamma_\nu/(2\pi N_F\omega_\nu^2)\). Since \(\sum_\nu e_\nu e_\nu^\dagger/\omega_\nu^2=D^{-1}\) and \(M^{-1/2}D^{-1}M^{-1/2}=C^{-1}\),

\[
\sum_\nu\lambda_\nu(q)=\frac{\mathrm{Tr}[\Gamma(q)C(q)^{-1}]}{N_F}.
\]

Masses and branch labels have disappeared. At \(q=0\) the expression is \(0/0\) for acoustic modes. If orbitals move with their atoms, a rigid shift gives \(\Gamma(0)s=0\). As \(\Gamma\ge0\), the acoustic linewidth at fixed \(\sigma\) starts as \(q^2\), like \(\omega^2\), so \(\lambda_\nu\) stays finite but may depend on direction. This finite limit is set by the smearing: the product of two Gaussians at equal energy integrates to a value proportional to \(1/\sigma\), and the \(q^2\) law holds only for \(q\) below about \(\sigma/v\). Beyond that, the \(1/q\) growth noted above takes over. A shifted mesh avoids the point. In a fixed basis the rigid-shift elements vanish between states of equal energy, and smearing can leave a residue.

## A two-atom crystal in numbers

The model is a square lattice with constant 4.0 Å, atom A at the corner and B at the centre, with masses 40 and 20 u. Each carries one s orbital, with on-site energies \(+0.5\) and \(-0.5\) eV. Hoppings are \(-0.6\) eV between A and B neighbours and \(-0.15\) eV between like neighbours, with exponential decay length 1.0 Å. Central springs of 2.0 and 3.0 eV/Å\(^2\) on the same bonds stand for given screened force constants. Further, \(E_F=-1.2\) eV and \(\sigma=0.4\) eV. Electron-electron interaction, anharmonicity and any action of the electrons on the springs are left out. The full figures are in the numerical output.

The real-space formula was tested in a \(6\times6\) supercell by moving atoms and diagonalizing. It agrees with the transform of \(\Gamma(q)\) to \(4\times10^{-8}\) of the largest element. The golden rule at the actual phonon energies, with occupations and energy conservation smeared consistently, differs from the low-frequency formula by at most 0.14 percent for the four modes at one test \(q\). This checks the low-frequency step from the golden rule to the factor \(2\pi\) at fixed \(\sigma\), not the golden rule itself or the limit \(\sigma\to0\). The smearing is broad enough to change individual linewidths a great deal: at this \(q\), modes 3 and 4 have \(1.1\times10^{-5}\) and \(4.7\times10^{-5}\) eV for \(\sigma=0.4\) eV, but \(2.0\times10^{-6}\) and \(4.3\times10^{-6}\) eV for \(\sigma=0.025\) eV. The linewidths below belong to \(\sigma=0.4\) eV and are not small-\(\sigma\) values.

At 60 random wavevectors the rms linewidth error, relative to the rms of the directly computed linewidths, is:

| \(q\) mesh | matrix, then projection | linewidths interpolated |
|---|---|---|
| 4×4 | 0.18 | 0.19 |
| 8×8 | 0.020 | 0.081 |
| 16×16 | 0.00007 | 0.030 |

On the coarsest mesh the routes are almost equally poor; the matrix route fails there because \(\Gamma(R)\) is cut off too early. On the finer meshes its error falls rapidly. For the other route, a direction-dependent jump at a point in two dimensions has Fourier coefficients falling as \(1/R^2\). The squares left out beyond \(R_c\) sum to \(\int R\,dR\,R^{-4}\propto R_c^{-2}\), an rms error proportional to \(1/N\) for an \(N\times N\) mesh. The observed reductions per doubling, 2.4 and 2.7, are faster than 2, and they stay faster (about 2.6 and 2.9) up to 64×64. The \(1/N\) law estimates the contribution of the crossing points at large \(N\); it is not yet seen on these meshes, so the crossings are not shown to dominate the errors in the table.

Smearing matters as expected: on the 8×8 mesh the relative rms error of \(\Gamma\) itself rises from 0.028 to 0.22 when \(\sigma\) is halved to 0.2 eV. The advantage of the matrix route appears only once the mesh covers the range \(v/\sigma\): at \(\sigma=0.1\) eV the linewidth errors of the two routes are about 0.18 and 0.23 on 16×16, and 0.022 and 0.060 on 32×32.

Branches 2 and 3 cross at \(q_x=0.4416\) Å\(^{-1}\), \(q_y=0\), where \(\omega=0.0325\) eV. The linewidths are \(\gamma_x=2.81\times10^{-5}\) eV (0.0281 meV) and \(\gamma_y=0.40\times10^{-5}\) eV. (At \(\sigma=0.1\) eV they become \(4.5\times10^{-5}\) and \(0.016\times10^{-5}\) eV; the inequality \(\gamma_x\ne\gamma_y\) persists, the values do not.) The corresponding couplings at \(\sigma=0.4\) eV are

\[
\lambda_x=\frac{2.81\times10^{-5}}{2\pi(0.3285)(0.0325)^2}=0.0129,\qquad \lambda_y=0.0018 .
\]

With increasing \(q_x\) the \(x\)-polarized branch passes from below to above the \(y\)-polarized one, so \(\alpha>0\). On a circle of radius \(2.5\times10^{-5}\) Å\(^{-1}\) around the crossing, the lower branch should have \(\gamma_y\) at \(0^\circ\), the mean \((2.81+0.40)/2=1.61\) at \(90^\circ\), and \(\gamma_x\) at \(180^\circ\), in units of \(10^{-5}\) eV. The direct values are 0.40, 1.61 and 2.81. At \(45^\circ\) the value 0.4551 means \(\cos\theta=(1.6050-0.4551)/1.2062=0.953\), so \(|\beta/\alpha|=\tan\theta\approx0.32\): the cone is elliptical.

From the 16×16 mesh, the matrix route follows this variation to within \(4.3\times10^{-9}\) eV. The interpolated linewidth stays near \(1.37\times10^{-5}\) eV all around the circle. Its largest error, \(1.44\times10^{-5}\) eV, exceeds the unavoidable half-spread of \(1.21\times10^{-5}\) eV. The sum over the pair varies by just \(7\times10^{-9}\) eV.

Averaged over a shifted 12×12 mesh, the total \(\lambda\) is 0.0548 both directly and by interpolation; the interpolated 64×64 mesh gives 0.0551. Unlike single linewidths, this zone average depends weakly on the smearing; it is 0.0547 at \(\sigma=0.1\) eV. One defect remains visible. Although \(\Gamma(q)\ge0\) at each sampled point, a truncated Fourier sum need not be positive between them. On the 64×64 mesh the lowest linewidth interpolated from 8×8 samples is \(-1.4\times10^{-8}\) eV, while from 16×16 samples it is \(+1.5\times10^{-8}\) eV. A negative linewidth signals that the coarse mesh should be refined, even when it is small in absolute terms: near \(q=0\) the acoustic linewidths are themselves small, and from 8×8 samples one of them has the wrong sign. The mesh needed grows as \(\sigma\) falls; at \(\sigma=0.1\) eV even 16×16 samples give values down to \(-9\times10^{-5}\) eV.

## Numbers as computed

```
lattice constant 4.0 angstrom; masses A, B [40. 20.] u
on-site energies A, B [ 0.5 -0.5] eV; Fermi level -1.2 eV
hopping A-B -0.6 eV, A-A and B-B -0.15 eV
hopping decay length 1.0 angstrom
springs A-B 2.0, A-A and B-B 3.0 eV/angstrom^2
smearing 0.4 eV; k mesh 32 x 32
density of states, one spin 0.32847 1/eV per cell
supercell 6 x 6: relative difference 4.0e-08
k mesh 32 against 48: relative difference 3.5e-11
test q = (0.2454, 0.1473) 1/angstrom
 mode 1: energy 0.01416 eV, linewidth 3.1664e-06 eV, golden rule 3.1665e-06 eV
 mode 2: energy 0.02133 eV, linewidth 1.4150e-05 eV, golden rule 1.4147e-05 eV
 mode 3: energy 0.03655 eV, linewidth 1.1063e-05 eV, golden rule 1.1079e-05 eV
 mode 4: energy 0.04086 eV, linewidth 4.7447e-05 eV, golden rule 4.7492e-05 eV
largest golden-rule relative difference 1.4e-03
relative rms linewidth error at 60 random q (dimensionless):
 mesh 4 x 4: matrix route 0.17756, linewidth route 0.19264
 mesh 8 x 8: matrix route 0.01951, linewidth route 0.08081
 mesh 16 x 16: matrix route 0.00007, linewidth route 0.03017
relative rms error of the matrix itself, mesh 8 x 8:
 smearing 0.4 eV: 0.0275; smearing 0.2 eV: 0.2219
crossing at qx = 0.44156 1/angstrom, qy = 0
phonon energy at crossing 0.03250 eV
linewidth there, x-polarized 2.8112e-05 eV
linewidth there, y-polarized 3.9882e-06 eV
circle radius 2.5e-05 1/angstrom; branch 2 linewidth:
 angle   0.0 deg: direct 3.9883e-06, matrix 3.9883e-06, naive 1.3719e-05 eV
 angle  45.0 deg: direct 4.5512e-06, matrix 4.5512e-06, naive 1.3721e-05 eV
 angle  90.0 deg: direct 1.6051e-05, matrix 1.6053e-05, naive 1.3724e-05 eV
 angle 135.0 deg: direct 2.7547e-05, matrix 2.7551e-05, naive 1.3728e-05 eV
 angle 180.0 deg: direct 2.8109e-05, matrix 2.8113e-05, naive 1.3730e-05 eV
spread on circle: branch 2 2.4120e-05 eV, sum of pair 7.3e-09 eV
largest error on circle: matrix 4.33e-09 eV, naive 1.44e-05 eV
lambda, 12 x 12 shifted mesh, direct 0.05478
lambda, same mesh, interpolated from 16 x 16 0.05478
lambda, 64 x 64 shifted mesh, interpolated 0.05510
lowest linewidth on 64 x 64: from 8 x 8 -1.43e-08 eV, from 16 x 16 1.49e-08 eV
```
